# Peak frequency of the hysteresis lobe in a weakly modulated memristive device: verification in Python

```python
"""Hysteresis lobe of a memristive one-port with a state driven by squared voltage.

Result under test: for i = G0*(1+y)*v, tau*dy/dt = -y + 2*m*(v/V)^2 and
v = V*sin(omega*t), one lobe has the area
    A = (pi/4)*m*G0*V^2*u/(1+u^2),  u = 2*omega*tau,
which is largest at omega = 1/(2*tau).
Symbols: y fractional conductance change, m its mean over a period, G0 cold
conductance, V voltage amplitude, tau relaxation time of the state.
The simulations use v in units of V, i in units of G0*V, area in G0*V^2.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.optimize import minimize_scalar
from scipy.special import iv


def periodic_run(omega_tau, target, conductance, cap_ratio=0.0, steps=400):
    """Integrate the state over one period, with its start chosen so that it repeats.

    cap_ratio is C/(tau*G0) for a capacitance C in parallel.
    Returns voltage, current, state and the signed areas -int(i dv) of both halves.
    """
    volt = np.sin(np.arange(2 * steps + 1) * math.pi / steps).tolist()
    h = 2 * math.pi / steps

    def one_period(x):
        states = [x]
        for n in range(steps):
            va, vm, vb = volt[2 * n], volt[2 * n + 1], volt[2 * n + 2]
            k1 = (target(va, x) - x) / omega_tau
            xm = x + 0.5 * h * k1
            k2 = (target(vm, xm) - xm) / omega_tau
            xm = x + 0.5 * h * k2
            k3 = (target(vm, xm) - xm) / omega_tau
            xe = x + h * k3
            k4 = (target(vb, xe) - xe) / omega_tau
            x += h * (k1 + 2 * k2 + 2 * k3 + k4) / 6
            states.append(x)
        return states

    xa = 0.0
    fa = one_period(xa)[-1] - xa
    xb = xa + fa
    for _ in range(12):
        states = one_period(xb)
        fb = states[-1] - xb
        if abs(fb) < 1e-13:
            break
        xa, fa, xb = xb, fb, xb - fb * (xb - xa) / (fb - fa)
    assert abs(fb) < 1e-11, "no periodic state found"
    phase = np.arange(steps) * h
    v = np.sin(phase)
    x = np.array(states[:-1])
    i = conductance(x) * v + omega_tau * cap_ratio * np.cos(phase)
    integrand = -i * np.cos(phase) * h
    half = steps // 2
    return v, i, x, integrand[:half].sum(), integrand[half:].sum()


def peak_omega_tau(target, conductance, low=0.3, high=0.75, cap_ratio=0.0):
    """Search from low to high for the omega*tau of the largest signed half-period area.

    Without capacitance this is the area of one lobe; with it, a net area.
    """
    found = minimize_scalar(
        lambda w: -periodic_run(w, target, conductance, cap_ratio)[3],
        bounds=(low, high), method="bounded", options={"xatol": 1e-8})
    assert low + 0.01 < found.x < high - 0.01, "peak at edge of search range"
    return found.x


def linear(x):
    return 1 + x


def squared_drive(m):
    return lambda v, x: 2 * m * v * v


def area_formula(m, u):
    return math.pi / 4 * m * u / (1 + u * u)


# --- Closed area formula against time integration, over two decades
worst = 0.0
for u in (0.1, 0.3, 1.0, 3.0, 10.0):
    area = periodic_run(u / 2, squared_drive(0.3), linear, steps=800)[3]
    worst = max(worst, abs(area / area_formula(0.3, u) - 1))
assert worst < 1e-4

# --- Shape of the loop: simple lobes, same sense, equal slopes at the origin
m_shape, n_shape = 0.04, 800
v, i, x, first, second = periodic_run(0.5, squared_drive(m_shape), linear,
                                      steps=n_shape)
quarter, half = n_shape // 4, n_shape // 2
rising_v = v[:quarter + 1]
gap = i[half:quarter - 1:-1] - i[:quarter + 1]
assert np.all(gap[1:-1] > 0)
assert abs(trapezoid(gap, rising_v) / first - 1) < 1e-3
assert abs(second / first - 1) < 1e-6
assert abs(x[half] - x[0]) < 1e-8
gap_max, gap_place = gap.max(), rising_v[gap.argmax()]
assert abs(gap_max / (m_shape * 4 / (3 * math.sqrt(3))) - 1) < 1e-3
assert abs(gap_place - math.sqrt(2 / 3)) < 0.01  # grid spacing in voltage

# --- Peak position, half-maximum points, and the drive by v instead of v^2
peak_ideal = peak_omega_tau(squared_drive(0.04), linear)
assert abs(peak_ideal - 0.5) < 1e-5
for u in (2 - math.sqrt(3), 2 + math.sqrt(3)):
    area = periodic_run(u / 2, squared_drive(m_shape), linear, steps=800)[3]
    assert abs(area / first - 0.5) < 1e-4
peak_plain = peak_omega_tau(lambda v, x: 0.04 * v, linear, 0.5, 1.8)
assert abs(peak_plain - 1) < 1e-3

# --- Exponential conductance without back-action
u, m = 0.7, 0.8
root = math.sqrt(1 + u * u)
bessel_area = math.pi / 2 * math.exp(m) * iv(1, m / root) * u / root
area = periodic_run(u / 2, squared_drive(m), np.exp)[3]
assert abs(area / bessel_area - 1) < 1e-5
m_exp = 0.4
shift_exp = 2 * peak_omega_tau(squared_drive(m_exp), np.exp) - 1
assert abs(shift_exp / (-m_exp**2 / 16) - 1) < 0.1  # next order is m^4
shift_quad = 2 * peak_omega_tau(squared_drive(m_exp),
                                lambda x: 1 + x + x * x / 2) - 1
assert abs(shift_quad) < 1e-5

# --- Example: suspended vanadium-oxide microbolometer, rough typical values
resistance = 1e5            # ohm
coefficient = 0.02          # 1/K, relative conductance rise per kelvin
thermal_resistance = 1e7    # K/W
heat_capacity = 1e-9        # J/K
ambient = 300.0             # K
amplitude = 0.2             # V
stray_capacitance = 10e-12  # F
plate_side = 25e-6          # m
diffusivity = 1e-6          # m^2/s
hop_length = 1e-9           # m

G0 = 1 / resistance
tau = thermal_resistance * heat_capacity
mean_power = G0 * amplitude**2 / 2
mean_heating = thermal_resistance * mean_power
m_dev = coefficient * mean_heating
alpha_T = coefficient * ambient
activation = coefficient * const.k * ambient**2 / const.e
omega_peak = 1 / (2 * tau)
f_peak = omega_peak / (2 * math.pi)
power_scale = G0 * amplitude**2


def activated(x):
    return np.exp(x / (1 + x / alpha_T))


def heated_activated(m):
    return lambda v, x: 2 * m * v * v * math.exp(x / (1 + x / alpha_T))


def heated_linear(m):
    return lambda v, x: 2 * m * v * v * (1 + x)


# --- Back-action: first-order slopes by extrapolation to vanishing m
slopes = {}
for name, drive, law in (("linear", heated_linear, linear),
                         ("activated", heated_activated, activated)):
    s_one, s_half = [(2 * peak_omega_tau(drive(m), law) - 1) / m
                     for m in (0.02, 0.01)]
    slopes[name] = 2 * s_half - s_one
    assert abs(slopes[name] + 1) < 0.01
g_one, g_half = [(periodic_run(0.5, heated_activated(m), activated)[3]
                  / area_formula(m, 1.0) - 1) / m for m in (0.02, 0.01)]
growth = 2 * g_half - g_one
assert abs(growth - (3 - 2 / alpha_T)) < 0.03

# --- Parallel capacitance
cap_ratio = stray_capacitance / (tau * G0)
shift_cap = 2 * peak_omega_tau(squared_drive(m_dev), linear,
                               cap_ratio=cap_ratio) - 1
shift_cap_formula = -2 * cap_ratio / m_dev
assert abs(shift_cap / shift_cap_formula - 1) < 0.03

# --- Device with its neglected effects
ideal_area = periodic_run(0.5, squared_drive(m_dev), linear)[3]
peak_full = peak_omega_tau(heated_activated(m_dev), activated)
_, _, x_full, area_full, _ = periodic_run(peak_full, heated_activated(m_dev),
                                          activated)
peak_all = peak_omega_tau(heated_activated(m_dev), activated,
                          cap_ratio=cap_ratio)
diffusion_time = plate_side**2 / (math.pi**2 * diffusivity)
s = diffusion_time / tau
two_pole = minimize_scalar(
    lambda u: (1 / ((1 + 1j * u) * (1 + 1j * u * s))).imag,
    bounds=(0.5, 1.5), method="bounded", options={"xatol": 1e-9})
radiative = 8 * const.sigma * ambient**3 * plate_side**2
radiative_curvature = radiative * thermal_resistance * 1.5 * mean_heating / ambient
field = amplitude / plate_side
hop_ratio = const.e * field * hop_length / (const.k * ambient)

print("INPUTS (rough typical microbolometer values)")
print(f"resistance = {resistance/1e3:.0f} kohm")
print(f"conductance coefficient = {100*coefficient:.1f} %/K")
print(f"thermal resistance = {thermal_resistance:.1e} K/W")
print(f"heat capacity = {heat_capacity*1e9:.1f} nJ/K")
print(f"ambient temperature = {ambient:.0f} K")
print(f"voltage amplitude = {amplitude:.2f} V")
print(f"stray capacitance = {stray_capacitance*1e12:.0f} pF")
print(f"plate side = {plate_side*1e6:.0f} um")
print(f"thermal diffusivity = {diffusivity*1e4:.3f} cm2/s")
print(f"hop length = {hop_length*1e9:.1f} nm")
print("IDEAL MODEL")
print(f"time constant = {tau*1e3:.2f} ms")
print(f"mean power at cold conductance = {mean_power*1e6:.3f} uW")
print(f"mean heating = {mean_heating:.3f} K")
print(f"mean modulation m = {m_dev:.4f}")
print(f"activation energy = {activation:.4f} eV")
print(f"peak angular frequency 1/(2 tau) = {omega_peak:.2f} rad/s")
print(f"peak frequency = {f_peak:.3f} Hz")
print(f"omega*tau at peak, by search = {peak_ideal:.6f}")
print(f"lobe area at peak, simulated = {ideal_area*power_scale*1e9:.4f} nW")
print(f"lobe area at peak, formula = {area_formula(m_dev,1)*power_scale*1e9:.4f} nW")
print(f"current amplitude at cold conductance = {G0*amplitude*1e6:.3f} uA")
print(f"largest branch gap = {gap_max/m_shape*m_dev*G0*amplitude*1e9:.2f} nA")
print(f"voltage of largest gap = {gap_place*amplitude:.3f} V")
print(f"lower half-maximum frequency = {f_peak*(2-math.sqrt(3)):.3f} Hz")
print(f"upper half-maximum frequency = {f_peak*(2+math.sqrt(3)):.3f} Hz")
print("TESTS OF THE ASSUMPTIONS")
print(f"worst relative error of area formula = {worst:.1e}")
print(f"omega*tau at peak, state driven by v = {peak_plain:.5f}")
print(f"exponential G, m = {m_exp}: shift of u = {shift_exp:.5f}")
print(f"same shift from -m^2/16 = {-m_exp**2/16:.5f}")
print(f"quadratic G, m = {m_exp}: shift of u = {shift_quad:.1e}")
print(f"heat feedback, linear G: shift/m = {slopes['linear']:.4f}")
print(f"heat feedback, activated G: shift/m = {slopes['activated']:.4f}")
print(f"area growth/m, simulated = {growth:.4f}")
print(f"area growth/m, formula = {3-2/alpha_T:.4f}")
print("NEGLECTED EFFECTS IN THE DEVICE")
print(f"peak frequency with heat feedback = {2*peak_full*f_peak:.3f} Hz")
print(f"its relative shift = {100*(2*peak_full-1):.2f} %")
print(f"lobe area with heat feedback = {area_full*power_scale*1e9:.3f} nW")
print(f"largest heating with feedback = {x_full.max()/coefficient:.3f} K")
print(f"shift by capacitance alone, simulated = {100*shift_cap:.3f} %")
print(f"shift by capacitance alone, formula = {100*shift_cap_formula:.3f} %")
print(f"peak frequency, feedback and capacitance = {2*peak_all*f_peak:.3f} Hz")
print(f"diffusion time in plate = {diffusion_time*1e6:.1f} us")
print(f"peak shift by plate diffusion, if thermal resistance includes the plate's own = {100*(two_pole.x-1):.4f} %")
print(f"change in total heat loss at mean heating by radiative curvature, black faces = {100*radiative_curvature:.3f} %")
print(f"peak field = {field*1e-8:.1e} MV/cm")
print(f"field energy per hop / thermal energy = {hop_ratio:.1e}")
print("finished without a failed check")
```

It prints:

```
INPUTS (rough typical microbolometer values)
resistance = 100 kohm
conductance coefficient = 2.0 %/K
thermal resistance = 1.0e+07 K/W
heat capacity = 1.0 nJ/K
ambient temperature = 300 K
voltage amplitude = 0.20 V
stray capacitance = 10 pF
plate side = 25 um
thermal diffusivity = 0.010 cm2/s
hop length = 1.0 nm
IDEAL MODEL
time constant = 10.00 ms
mean power at cold conductance = 0.200 uW
mean heating = 2.000 K
mean modulation m = 0.0400
activation energy = 0.1551 eV
peak angular frequency 1/(2 tau) = 50.00 rad/s
peak frequency = 7.958 Hz
omega*tau at peak, by search = 0.500000
lobe area at peak, simulated = 6.2832 nW
lobe area at peak, formula = 6.2832 nW
current amplitude at cold conductance = 2.000 uA
largest branch gap = 61.58 nA
voltage of largest gap = 0.164 V
lower half-maximum frequency = 2.132 Hz
upper half-maximum frequency = 29.699 Hz
TESTS OF THE ASSUMPTIONS
worst relative error of area formula = 1.2e-07
omega*tau at peak, state driven by v = 1.00000
exponential G, m = 0.4: shift of u = -0.00992
same shift from -m^2/16 = -0.01000
quadratic G, m = 0.4: shift of u = -1.0e-08
heat feedback, linear G: shift/m = -0.9999
heat feedback, activated G: shift/m = -0.9992
area growth/m, simulated = 2.6636
area growth/m, formula = 2.6667
NEGLECTED EFFECTS IN THE DEVICE
peak frequency with heat feedback = 7.616 Hz
its relative shift = -4.29 %
lobe area with heat feedback = 7.029 nW
largest heating with feedback = 3.662 K
shift by capacitance alone, simulated = -0.496 %
shift by capacitance alone, formula = -0.500 %
peak frequency, feedback and capacitance = 7.584 Hz
diffusion time in plate = 63.3 us
peak shift by plate diffusion, if thermal resistance includes the plate's own = -0.0080 %
change in total heat loss at mean heating by radiative curvature, black faces = 0.077 %
peak field = 8.0e-05 MV/cm
field energy per hop / thermal energy = 3.1e-04
finished without a failed check
```
